# Squared and Unsquared Krylov Solves for the Correction Vector: a numerical check

```python
"""
Result under test: cost of solving ((E-H)^2 + eta^2) y = b to relative
accuracy eps in the energy norm of the squared operator.
  conjugate gradients:  products with H ~ ln(2/eps) / asinh(eta/M)
  complex-shift minimal residual for (E + i eta - H) x = b, y = -Im x/eta:
                        products with H ~ ln(2/eps) / mu
H: real symmetric, spectrum inside [0, W];  M = max(E, W-E);
mu: cosh(mu) = (|z| + |z-W|)/W with z = E + i eta.
Both counts are realistic when b has appreciable weight throughout [0, W], spread
over clearly more levels than there are iterations. With few levels the solvers
can finish much sooner.
Example: free electron on a line, three-point grid of spacing h, point source.
Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, eigvalsh_tridiagonal

EPS = 1e-6          # accuracy at which products are counted
TOL_RUN = 1e-7      # accuracy to which the solvers are run
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e20  # eV angstrom^2


def rates(E, eta, W):
    """Decay of the error per product: squared, unsquared."""
    z = E + 1j * eta
    M = max(E, W - E)
    return np.arcsinh(eta / M), np.arccosh((abs(z) + abs(z - W)) / W)


def energy_norm(apply_h, v, E, eta):
    d = E * v - apply_h(v)
    return np.sqrt(d @ d + eta**2 * (v @ v))


def conjugate_gradients(apply_h, b, E, eta, y_ref, max_iter=20000):
    """Relative energy-norm errors after 0, 1, 2, ... iterations."""
    size = energy_norm(apply_h, y_ref, E, eta)
    y = np.zeros_like(b)
    r = b.copy()
    p = r.copy()
    rr = r @ r
    errors = [1.0]
    while errors[-1] > TOL_RUN:
        assert len(errors) <= max_iter, "conjugate gradients did not converge"
        w = E * p - apply_h(p)
        ap = E * w - apply_h(w) + eta**2 * p
        step = rr / (p @ ap)
        y += step * p
        r -= step * ap
        rr_new = r @ r
        p = r + (rr_new / rr) * p
        rr = rr_new
        errors.append(energy_norm(apply_h, y_ref - y, E, eta) / size)
    return np.array(errors)


def shifted_minres(apply_h, b, E, eta, y_ref, max_iter=20000):
    """Relative residuals and relative energy-norm errors of y, per product."""
    z = E + 1j * eta
    size = energy_norm(apply_h, y_ref, E, eta)
    b_norm = np.linalg.norm(b)
    v = b / b_norm
    v_old = np.zeros_like(b)
    beta = 0.0
    gamma = b_norm + 0j
    x = np.zeros(len(b), complex)
    d1, d2 = np.zeros_like(x), np.zeros_like(x)
    c1, s1, c2, s2 = 1 + 0j, 0.0, 1 + 0j, 0.0
    residuals, errors = [1.0], [1.0]
    while abs(gamma) > TOL_RUN * eta * size:
        assert len(errors) <= max_iter, "minimal residual did not converge"
        w = apply_h(v) - beta * v_old
        alpha = v @ w
        w -= alpha * v
        beta_new = np.linalg.norm(w)
        # earlier rotations act on the new column of the tridiagonal matrix
        top, mid = s2 * (-beta), c2 * (-beta)
        mid, diag = (np.conj(c1) * mid + s1 * (z - alpha),
                     -s1 * mid + c1 * (z - alpha))
        length = np.hypot(abs(diag), beta_new)
        c, s = diag / length, -beta_new / length
        d = (v - mid * d1 - top * d2) / length
        x += np.conj(c) * gamma * d
        gamma = -s * gamma
        d2, d1 = d1, d
        c2, s2, c1, s1 = c1, s1, c, s
        v_old, v, beta = v, w / beta_new, beta_new
        residuals.append(abs(gamma) / b_norm)
        errors.append(energy_norm(apply_h, y_ref + x.imag / eta, E, eta) / size)
    true_residual = b - z * x + apply_h(x)
    assert abs(np.linalg.norm(true_residual) - abs(gamma)) < 1e-9 * b_norm
    return np.array(residuals), np.array(errors)


def steps_to(errors, eps):
    """Steps after which the error stays at or below eps."""
    return int(np.nonzero(errors > eps)[0][-1]) + 1


def chain(h, n_points):
    t = KINETIC / h**2

    def apply_h(v):
        w = 2 * t * v
        w[1:] -= t * v[:-1]
        w[:-1] -= t * v[1:]
        return w
    return t, apply_h


def chain_reference(t, apply_h, n_points, E, eta):
    """Direct banded solve of the unsquared system for a central source."""
    b = np.zeros(n_points)
    b[n_points // 2] = 1.0
    bands = np.full((3, n_points), t, complex)
    bands[1] = E + 1j * eta - 2 * t
    x = solve_banded((1, 1), bands, b.astype(complex))
    y = -x.imag / eta
    w = E * y - apply_h(y)
    squared = E * w - apply_h(w) + eta**2 * y
    assert np.linalg.norm(squared - b) < 1e-8
    return b, x, y


# General bounds on random spectra with random right-hand sides
rng = np.random.default_rng(7)
for E_r, eta_r in [(5.0, 0.3), (1.0, 0.3), (9.5, 0.1), (3.0, 1.0)]:
    levels = rng.uniform(0, 10, 300)
    b_r = rng.normal(size=300)
    y_r = b_r / ((E_r - levels)**2 + eta_r**2)
    x_norm = np.linalg.norm(b_r / (E_r + 1j * eta_r - levels))

    def apply_r(v, levels=levels):
        return levels * v
    assert np.isclose(energy_norm(apply_r, y_r, E_r, eta_r), x_norm)
    m_sq, m_un = rates(E_r, eta_r, 10.0)
    e_cg = conjugate_gradients(apply_r, b_r, E_r, eta_r, y_r)
    k = np.arange(len(e_cg))
    assert np.all(e_cg <= (1 + 1e-6) / np.cosh(2 * k * m_sq))
    res, e_un = shifted_minres(apply_r, b_r, E_r, eta_r, y_r)
    m = np.arange(1, len(res))
    assert np.all(res[1:] <= (1 + 1e-6) / np.sinh(m * m_un))
    g_r = np.linalg.norm(b_r) / (eta_r * x_norm)
    assert np.all(e_un <= g_r * res * (1 + 1e-6) + 1e-10)

# Long chain: no product reaches the ends
N = 8401
log_term = np.log(2 / EPS)
W_half = 4 * KINETIC / 0.5**2
cases = [("base", 0.5, 5.0, 1.0), ("eta doubled", 0.5, 5.0, 2.0),
         ("eta halved", 0.5, 5.0, 0.5), ("band centre", 0.5, W_half / 2, 1.0),
         ("band bottom", 0.5, 0.0, 1.0), ("fine grid", 0.25, 5.0, 1.0)]
print(f"hbar^2/2m = {KINETIC:.4f} eV angstrom^2")
print(f"grid points = {N}, eps = {EPS:.0e}, ln(2/eps) = {log_term:.3f}")
found = {}
for name, h, E, eta in cases:
    t, apply_h = chain(h, N)
    W = 4 * t
    M = max(E, W - E)
    b, x, y = chain_reference(t, apply_h, N, E, eta)
    mu_sq, mu_un = rates(E, eta, W)
    centre = N // 2
    assert np.isclose(abs(x[centre + 50] / x[centre]), np.exp(-50 * mu_un),
                      rtol=1e-7)

    e_cg = conjugate_gradients(apply_h, b, E, eta, y)
    res, e_un = shifted_minres(apply_h, b, E, eta, y)
    assert max(2 * len(e_cg), len(res)) < N // 2
    k_cg, n_un = steps_to(e_cg, EPS), steps_to(e_un, EPS)

    # exact optimum for a point source on an endless chain
    theta = np.arccosh(2 * (E + 1j * eta) / W - 1 + 0j)
    cheb = np.abs(np.cosh(np.arange(1, len(res)) * theta))**2
    optimum = 1 / np.sqrt(1 + 2 * np.cumsum(cheb))
    assert np.allclose(res[1:], optimum, rtol=1e-6, atol=0)

    # rigorous ceilings, then the estimates
    g = 1 / (eta * np.linalg.norm(x))
    k_max = int(np.ceil(np.arccosh(1 / EPS) / (2 * mu_sq)))
    n_max = int(np.ceil(np.arcsinh(g / EPS) / mu_un))
    assert k_cg <= k_max and n_un <= n_max
    est_sq, est_un = log_term / mu_sq, log_term / mu_un
    assert abs(2 * k_cg / est_sq - 1) < 0.12
    assert abs(n_un / est_un - 1) < 0.12
    slope = np.log(1e4) / (2 * (steps_to(e_cg, 1e-7) - steps_to(e_cg, 1e-3)))
    assert abs(slope / mu_sq - 1) < 0.05
    found[name] = (2 * k_cg, n_un, mu_sq, mu_un)

    print(f"[{name}] h={h} angstrom, E={E:.3f} eV, eta={eta} eV")
    print(f"  W={W:.3f} eV, M={M:.3f} eV, g={g:.3f}")
    print(f"  rate/product: squared {mu_sq:.5f}, unsquared {mu_un:.5f}")
    print(f"  CG iterations: run {k_cg}, ceiling {k_max}")
    print(f"  CG products: run {2*k_cg}, estimate {est_sq:.0f}")
    print(f"  unsquared products: run {n_un}, est. {est_un:.0f}, max {n_max}")
    print(f"  product ratio: run {2*k_cg/n_un:.2f}, est. {mu_un/mu_sq:.2f}")
    if name == "base":
        simple_sq = M / eta * log_term
        simple_un = np.sqrt(E * (W - E)) / eta * log_term
        simple_gain = np.sqrt(M / (W - M))
        assert abs(simple_sq / est_sq - 1) < 0.03
        assert abs(simple_un / est_un - 1) < 0.03
        print(f"  simple forms: {simple_sq:.0f} and {simple_un:.0f} products")
        print(f"  simple ratio sqrt(M/(W-M)) = {simple_gain:.2f}")
        print(f"  decay length of x: {h/mu_un:.2f} angstrom")
    if name == "band bottom":
        edge = np.sqrt(2 * eta / W)
        assert abs(edge / mu_un - 1) < 0.03
        print(f"  edge form sqrt(2 eta/W) = {edge:.5f}")

# Limits and scaling, from the runs themselves
assert np.isclose(found["band centre"][2], found["band centre"][3])
assert abs(found["band centre"][0] / found["band centre"][1] - 1) < 0.1
grow_sq = found["fine grid"][0] / found["base"][0]
grow_un = found["fine grid"][1] / found["base"][1]
assert abs(grow_sq / 4 - 1) < 0.15 and abs(grow_un / 2 - 1) < 0.15
print(f"halving h multiplies products by {grow_sq:.2f} (squared)")
print(f"  and by {grow_un:.2f} (unsquared)")

# Levels resolved by eta: the band estimate is far too pessimistic
n_short, E, eta = 61, 5.0, 0.01
t, apply_h = chain(0.5, n_short)
b, x, y = chain_reference(t, apply_h, n_short, E, eta)
levels = eigvalsh_tridiagonal(np.full(n_short, 2 * t), np.full(n_short - 1, -t))
above = np.searchsorted(levels, E)
spacing = levels[above] - levels[above - 1]
assert spacing > 10 * eta
short_run = 2 * steps_to(conjugate_gradients(apply_h, b, E, eta, y), EPS)
short_est = log_term / rates(E, eta, 4 * t)[0]
assert short_run < 0.01 * short_est
print(f"[short chain] {n_short} points, E={E} eV, eta={eta} eV")
print(f"  level spacing at E: {spacing:.3f} eV")
print(f"  CG products: run {short_run}, band estimate {short_est:.0f}")
print("no test failed")
```

Running it gives:

```
hbar^2/2m = 3.8100 eV angstrom^2
grid points = 8401, eps = 1e-06, ln(2/eps) = 14.509
[base] h=0.5 angstrom, E=5.000 eV, eta=1.0 eV
  W=60.960 eV, M=55.960 eV, g=4.118
  rate/product: squared 0.01787, unsquared 0.05950
  CG iterations: run 396, ceiling 406
  CG products: run 792, estimate 812
  unsquared products: run 239, est. 244, max 268
  product ratio: run 3.31, est. 3.33
  simple forms: 812 and 243 products
  simple ratio sqrt(M/(W-M)) = 3.35
  decay length of x: 8.40 angstrom
[eta doubled] h=0.5 angstrom, E=5.000 eV, eta=2.0 eV
  W=60.960 eV, M=55.960 eV, g=2.969
  rate/product: squared 0.03573, unsquared 0.11744
  CG iterations: run 198, ceiling 204
  CG products: run 396, estimate 406
  unsquared products: run 120, est. 124, max 133
  product ratio: run 3.30, est. 3.29
[eta halved] h=0.5 angstrom, E=5.000 eV, eta=0.5 eV
  W=60.960 eV, M=55.960 eV, g=5.794
  rate/product: squared 0.00893, unsquared 0.02986
  CG iterations: run 792, ceiling 812
  CG products: run 1584, estimate 1624
  unsquared products: run 474, est. 486, max 545
  product ratio: run 3.34, est. 3.34
[band centre] h=0.5 angstrom, E=30.480 eV, eta=1.0 eV
  W=60.960 eV, M=30.480 eV, g=5.522
  rate/product: squared 0.03280, unsquared 0.03280
  CG iterations: run 216, ceiling 222
  CG products: run 432, estimate 442
  unsquared products: run 431, est. 442, max 495
  product ratio: run 1.00, est. 1.00
[band bottom] h=0.5 angstrom, E=0.000 eV, eta=1.0 eV
  W=60.960 eV, M=60.960 eV, g=3.310
  rate/product: squared 0.01640, unsquared 0.18162
  CG iterations: run 428, ceiling 443
  CG products: run 856, estimate 884
  unsquared products: run 80, est. 80, max 87
  product ratio: run 10.70, est. 11.07
  edge form sqrt(2 eta/W) = 0.18113
[fine grid] h=0.25 angstrom, E=5.000 eV, eta=1.0 eV
  W=243.839 eV, M=238.839 eV, g=5.921
  rate/product: squared 0.00419, unsquared 0.02880
  CG iterations: run 1686, ceiling 1733
  CG products: run 3372, estimate 3465
  unsquared products: run 493, est. 504, max 566
  product ratio: run 6.84, est. 6.88
halving h multiplies products by 4.26 (squared)
  and by 2.06 (unsquared)
[short chain] 61 points, E=5.0 eV, eta=0.01 eV
  level spacing at E: 0.850 eV
  CG products: run 98, band estimate 81190
no test failed
```
